\section*{Where does the factor 1/2 come from in the strain relaxation rate of gliding threading dislocations?}

\subsection*{Question}

I am looking at InGaAs with 10 percent In, grown on GaAs(001) at 500 degrees Celsius. The layer relaxes by threading dislocations that glide and leave misfit dislocations at the interface. My notes give the relaxation rate as
\begin{equation}
\frac{d\delta}{dt}=\frac{1}{2}\,\rho\,b_{\mathrm{eff}}\,v ,
\label{eq:claim}
\end{equation}
with $\rho$ the density of mobile threads and $v$ their glide speed. Orowan's relation for slip has the form $\rho b v$, with no 1/2. Where does the 1/2 come from? Why do the film thickness and the inclination of the glide plane not appear, although the film is getting thicker all the time? And which part of the Burgers vector is $b_{\mathrm{eff}}$?

\subsection*{Answer}

The 1/2 appears because $\rho$ counts the threads of both misfit arrays, while each array relaxes one in-plane direction. The derivation counts the material that misfit lines remove from the film, then finds how fast the threads lengthen those lines.

\paragraph{Premises and conventions.}
Let $x$ and $y$ be the two in-plane $\langle110\rangle$ directions and $z$ the growth direction. Strains and rotations are kept to first order.

\begin{enumerate}
\item The film has a larger unstrained lattice parameter $a_f$ than the substrate, $a_s$. The misfit is $f=(a_f-a_s)/a_s$. The substrate is thick and keeps its in-plane spacing.
\item Misfit lines run along $x$ (array X) or along $y$ (array Y). Each has an in-plane Burgers component of magnitude $b_{\mathrm{eff}}$ normal to the line, with the sign that relieves the compression.
\item A mobile thread runs from the end of its misfit line to the free surface, in a plane normal to that line. It moves rigidly along the line direction and lengthens the line. Material deposited later continues the thread in the same normal plane.
\item $\rho$ is the number of mobile threads per unit interface area, both arrays together. Half of them belong to each array, and $v$ is the mean speed in each array, measured along the misfit line.
\item Misfit length changes through this motion alone, and both arrays start with equal line density.
\end{enumerate}

\paragraph{Step 1: strain relieved by a set of lines.}
Take an interface rectangle of sides $L_x$ and $L_y$. Consider a row of film material that runs along $y$ at position $x$. While the film is coherent, this row has as many lattice cells as the substrate below it, so its unstrained length is $L_y a_f/a_s=(1+f)L_y$.

Suppose the row passes over $N(x)$ lines of array X. Each line removes a length $b_{\mathrm{eff}}$ of unstrained film material from the row. The other two Burgers components point along $x$ and $z$. They shear or tilt the row and do not change its length along $y$ to first order. The unstrained length is now
\begin{equation}
L_0(x)=(1+f)L_y-N(x)\,b_{\mathrm{eff}} .
\end{equation}
The row is still held at the substrate length $L_y$. With compression counted as positive, its mean elastic strain is
\begin{equation}
c_y(x)=\frac{L_0(x)-L_y}{L_y}=f-\frac{N(x)\,b_{\mathrm{eff}}}{L_y}.
\label{eq:comp}
\end{equation}
The last term is the strain relieved in this row.

\paragraph{Step 2: from line counts to line length.}
Misfit lines have finite length, so $N$ depends on $x$. A line that extends from $x_1$ to $x_2$ adds 1 to $N(x)$ between these points and 0 elsewhere. Its contribution to $\int N\,dx$ is therefore its length $x_2-x_1$. Summing over all lines of array X gives
\begin{equation}
\int_0^{L_x}N(x)\,dx=\ell_X ,
\end{equation}
where $\ell_X$ is the total line length of the array in the rectangle. Averaging the relieved strain over $x$ then yields
\begin{equation}
\delta_y=\frac{b_{\mathrm{eff}}}{L_y}\,\frac{1}{L_x}\int_0^{L_x}N(x)\,dx
=b_{\mathrm{eff}}\,\frac{\ell_X}{L_xL_y}.
\label{eq:length}
\end{equation}
Lines along $x$ relieve strain along $y$. Exchanging the axes gives $\delta_x=b_{\mathrm{eff}}\,\ell_Y/(L_xL_y)$.

The height of the row does not enter. By premise 3 each thread stands in a plane normal to its line, so a line ends at the same $x$ for rows at every height. A layer deposited later continues the lattice below it and has the same relieved strain. This is why growth adds no term to the rate.

\paragraph{Step 3: how fast the lines lengthen.}
In a time $dt$, thread number $i$ adds a length $v_i\,dt$ to its misfit line. Array X has $\rho L_xL_y/2$ mobile threads in the rectangle, with mean speed $v$, so
\begin{equation}
\frac{d\ell_X}{dt}=\sum_{i\in X}v_i=\frac{\rho L_xL_y}{2}\,v .
\label{eq:growth}
\end{equation}
Inserting this in the time derivative of \eqref{eq:length} gives
\begin{equation}
\frac{d\delta_y}{dt}=\frac{b_{\mathrm{eff}}}{L_xL_y}\,\frac{\rho L_xL_y}{2}\,v
=\frac{1}{2}\,\rho\,b_{\mathrm{eff}}\,v .
\end{equation}
Array Y gives the same rate for $\delta_x$. The two arrays start equal, so $\delta_x=\delta_y=\delta$ at all later times, and this is \eqref{eq:claim}.

If the threads are divided unequally, with densities $\rho_X+\rho_Y=\rho$ and the same mean speed, the two directions relax at different rates. Their average still obeys
\begin{equation}
\frac{d}{dt}\,\frac{\delta_x+\delta_y}{2}
=\frac{b_{\mathrm{eff}}v\,(\rho_Y+\rho_X)}{2}
=\frac{1}{2}\,\rho\,b_{\mathrm{eff}}\,v .
\end{equation}

\paragraph{Step 4: the same rate from Orowan's slip argument.}
Hold the thickness $h$ fixed for a moment. Slip by $\mathbf b$ over a plane area with area vector $\mathbf S$ produces, in a volume $V$, a mean plastic normal strain along $y$ of magnitude $|b_yS_y|/V$.

Let a thread of array X be the vector $\mathbf t=(0,t_y,h)$ from interface to surface. When it advances by $s$ along $x$, it sweeps the area
\begin{equation}
\mathbf S=\mathbf t\times(s,0,0)=(0,\;hs,\;-t_ys).
\end{equation}
The inclination of the glide plane sits in $t_y$, which is absent from $S_y$. With $V=L_xL_yh$ the strain per thread is
\begin{equation}
\frac{|b_y|\,hs}{L_xL_yh}=\frac{b_{\mathrm{eff}}\,s}{L_xL_y},
\end{equation}
so the thickness cancels as well. A thread of array Y moves along $y$, so its swept area has $S_y=0$ and adds nothing to this strain. Summing over the $\rho L_xL_y/2$ threads of array X, with $s=v\,dt$ on average, reproduces $\rho b_{\mathrm{eff}}v/2$. Orowan's relation thus holds for each array with that array's own density, $\rho/2$.

\paragraph{Step 5: the value of $b_{\mathrm{eff}}$.}
Take a misfit line along $x=[110]$, so that $y=[\bar110]$, and the Burgers vector $\mathbf b=\tfrac{a_f}{2}[011]$, which has length $a_f/\sqrt2$. Its component along $y$ is
\begin{equation}
b_{\mathrm{eff}}=\frac{a_f}{2}\,[011]\cdot\frac{[\bar110]}{\sqrt2}
=\frac{a_f}{2\sqrt2}=\frac{|\mathbf b|}{2}.
\label{eq:beff}
\end{equation}
Its component along $x$ has the same size, so the same Burgers vector gives the same $b_{\mathrm{eff}}$ for a line along $y$. Using the full length $|\mathbf b|$ in \eqref{eq:claim} would double the rate.

\paragraph{Finite times.}
Integrating \eqref{eq:claim} from a coherent start with constant $\rho$ gives
\begin{equation}
\delta(t)=\frac{\rho\,b_{\mathrm{eff}}}{2}\int_0^t v(t')\,dt'
=\frac{1}{2}\,\rho\,b_{\mathrm{eff}}\,\bar v\,t ,
\label{eq:finite}
\end{equation}
where $\bar v$ is the time average of $v$. The speed may change as the strain falls, because the time average is what enters.

\paragraph{Numbers for your layer.}
I use a model film that stands for InGaAs with 10 percent In on GaAs(001) at 500 degrees Celsius. Its parameters are assumed, so the results belong to the model:

\begin{itemize}
\item assumed film lattice parameter $a_f$: 0.57 nm;
\item assumed misfit proportional to the In fraction, with an assumed value of 7 percent at full In content, hence $f$ = 0.70 percent here;
\item assumed constant density $\rho$ of mobile threads: 0.2 per square micrometre;
\item assumed time-averaged glide speed $\bar v$ at the growth temperature: 1 micrometre per second.
\end{itemize}

Equation \eqref{eq:beff} gives $b_{\mathrm{eff}}$ = 0.202 nm. The time-averaged relaxation rate $\rho b_{\mathrm{eff}}\bar v/2$ is then 20.2 parts per million per second.

After 100 s of growth from a coherent start, \eqref{eq:finite} gives a relieved strain $\delta$ of 0.202 percent. By \eqref{eq:comp}, averaged over the rows, a compression of 0.498 percent remains. The mean spacing of the misfit lines in each array is $b_{\mathrm{eff}}/\delta$ = 100 nm, and each thread has glided 100 micrometres on average.